**Two-band coupling, film confinement and in-plane mass in a layered semiconductor**

The program tests a model in which the conduction edge of an N-layer film follows from τ sin((N+1)θ) = w sin(Nθ), and the bulk out-of-plane mass from 1/m_z = τwd²/(τ−w). Here τ couples the two surface orbitals within a layer, w couples facing orbitals of neighbouring layers, d is the layer spacing, and θ is the phase advance per layer. The in-plane mass also depends on the partner energy ε_x, the couplings P_c and P_v, and the weights of the odd state c and even state v. The program asserts that the film-edge formula agrees with matrix diagonalization for one to ten layers, and that the mass formulas agree with numerical band curvatures. It also asserts the state weights, the effect of removing the c–v coupling, and the leading error of the thick-film law at 200 layers. For the chosen round parameters, the edge falls by 0.025 hartree (0.68 eV) from monolayer to bulk, while the in-plane mass falls from 0.166 to 0.136 electron masses. With w reduced fivefold, the edge shift also falls fivefold, but the bulk in-plane mass remains light at 0.160 electron masses. The parameters illustrate the mechanism and are not fitted to InSe.

## Numerical check

```python
"""Two-band coupling model of a layered semiconductor film.

Result under test: an N-layer film has its conduction edge at
    E_N = sqrt(tau^2 + w^2 - 2 tau w cos(theta)),
    tau sin((N+1) theta) = w sin(N theta), lowest positive theta,
and its in-plane mass obeys
    1/m = 1 + 2 (Pc^2 Wc + Pv^2 Wv) / (E_N - ex).
The bulk out-of-plane mass obeys 1/mz = tau w d^2 / (tau - w).

Symbols, in Hartree atomic units:
tau: coupling of the two surface orbitals inside one layer
w: coupling of facing surface orbitals of adjacent layers
d: layer spacing; ex: energy of the in-plane partner states
Pc, Pv: in-plane momentum couplings of the odd state c and even state v
Wc, Wv: weights of c and v in the film conduction-edge state
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
tau, w, d = 0.05, 0.025, 16.0
ex, Pc, Pv = -0.07, 0.55, 0.0
layers = [1, 2, 3, 5, 10]


def stack_hamiltonian(n, inter, ring=False):
    """Surface-orbital Hamiltonian, ordered a1, b1, a2, b2, ..."""
    h = np.zeros((2 * n, 2 * n))
    for j in range(n):
        h[2 * j, 2 * j + 1] = h[2 * j + 1, 2 * j] = -tau
    for j in range(n - 1):
        h[2 * j + 1, 2 * j + 2] = h[2 * j + 2, 2 * j + 1] = inter
    if ring:
        h[2 * n - 1, 0] = h[0, 2 * n - 1] = inter
    return h


def layer_states(n):
    """Rows are c1, v1, c2, v2, ... in the surface-orbital basis."""
    return np.kron(np.eye(n), np.array([[1, -1], [1, 1]]) / np.sqrt(2))


def diagonalized_edge(n, inter, ring=False):
    return np.linalg.eigvalsh(stack_hamiltonian(n, inter, ring))[n]


def inplane_inverse_mass(n, inter, pc, pv, ring=False, step=2e-4):
    """Curvature of the conduction edge of the full Hamiltonian."""
    h0 = stack_hamiltonian(n, inter, ring)
    coupling = layer_states(n).T @ np.diag(np.tile([pc, pv], n))

    def edge(k):
        h = np.block([[h0, k * coupling],
                      [k * coupling.T, ex * np.eye(2 * n)]])
        return np.linalg.eigvalsh(h)[3 * n] + k**2 / 2

    return (edge(step) - 2 * edge(0.0) + edge(-step)) / step**2


def quantized_edge(n, intra, inter):
    def condition(t):
        return intra * np.sin((n + 1) * t) - inter * np.sin(n * t)
    theta = brentq(condition, 1e-9, np.pi / (n + 1), xtol=1e-14)
    energy = np.sqrt(intra**2 + inter**2
                     - 2 * intra * inter * np.cos(theta))
    return theta, energy


def bloch_edge(phase, inter):
    off = -tau + inter * np.exp(-1j * phase)
    return np.linalg.eigvalsh(np.array([[0, off], [np.conj(off), 0]]))[1]


def numerical_inverse_mz(inter, step=1e-3):
    second = (bloch_edge(step, inter) - 2 * bloch_edge(0.0, inter)
              + bloch_edge(-step, inter)) / step**2
    return second * d**2


# Bulk edge and masses
bulk_edge = diagonalized_edge(8, w, ring=True)
assert abs(bulk_edge - (tau - w)) < 1e-12
inv_mz = tau * w * d**2 / (tau - w)
same_band = w * d**2
cross_band = w**2 * d**2 / (tau - w)
assert abs(numerical_inverse_mz(w) / inv_mz - 1) < 1e-5
assert abs((same_band + cross_band) / numerical_inverse_mz(w) - 1) < 1e-5
inv_mpar_bulk = 1 + 2 * Pc**2 / (tau - w - ex)
assert abs(inplane_inverse_mass(8, w, Pc, Pv, True)
           / inv_mpar_bulk - 1) < 1e-4

# Same-band hopping alone: numerical curvature of the c-only Bloch band
def c_only_bloch(phase):
    off = -tau + w * np.exp(-1j * phase)
    h = np.array([[0, off], [np.conj(off), 0]])
    c = np.array([1, -1]) / np.sqrt(2)
    return (c @ h @ c).real


small = 1e-3
c_curvature = (c_only_bloch(small) - 2 * c_only_bloch(0)
               + c_only_bloch(-small)) / small**2 * d**2
assert abs(c_curvature / same_band - 1) < 1e-5

# Film edges, state weights, removed c-v coupling and in-plane masses
nu = tau / (tau - w)
rows = []
previous = np.inf
for n in range(1, 11):
    values, vectors = np.linalg.eigh(stack_hamiltonian(n, w))
    theta, energy = quantized_edge(n, tau, w)
    assert abs(values[n] - energy) < 1e-11
    assert energy < previous
    previous = energy
    amplitudes = layer_states(n) @ vectors[:, n]
    wc = np.sum(amplitudes[0::2]**2)
    dt = 1e-5
    slope = (quantized_edge(n, tau + dt, w)[1]
             - quantized_edge(n, tau - dt, w)[1]) / (2 * dt)
    assert abs(wc - (1 + slope) / 2) < 1e-6
    u = layer_states(n)
    c_block = (u @ stack_hamiltonian(n, w) @ u.T)[0::2, 0::2]
    c_only = np.linalg.eigvalsh(c_block)[0]
    assert abs(c_only - (tau - w * np.cos(np.pi / (n + 1)))) < 1e-12
    if n > 1:
        assert energy > c_only + 1e-6
    for pv_test in (Pv, 0.3, Pc):
        inv_formula = 1 + 2 * (Pc**2 * wc + pv_test**2 * (1 - wc)) \
            / (energy - ex)
        inv_numeric = inplane_inverse_mass(n, w, Pc, pv_test)
        assert abs(inv_numeric / inv_formula - 1) < 1e-4
    mpar = 1 / inplane_inverse_mass(n, w, Pc, Pv)
    parabolic = np.pi**2 * inv_mz / (2 * d**2 * (n + nu)**2)
    rows.append((n, theta, energy, energy - bulk_edge, parabolic,
                 c_only - bulk_edge, wc, mpar))

assert abs(rows[0][2] - tau) < 1e-12
assert abs(rows[1][2] - (np.sqrt(tau**2 + w**2 / 4) - w / 2)) < 1e-12
assert all(rows[j][7] > rows[j + 1][7] for j in range(9))

# Thick-film law and its leading correction
thick = 200
shift = diagonalized_edge(thick, w) - (tau - w)
angle = np.pi / (thick + nu)
law = np.pi**2 * inv_mz / (2 * d**2 * (thick + nu)**2)
predicted = -angle**2 * (1 / 12 + tau * w / (4 * (tau - w)**2))
# The next term is smaller by about one power of the angle.
assert abs((shift / law - 1) / predicted - 1) < 0.03

# Interlayer coupling cut fivefold: light in-plane mass, edge shift cut fivefold
weak = w / 5
weak_shift = (diagonalized_edge(1, weak)
              - diagonalized_edge(8, weak, ring=True))
full_shift = diagonalized_edge(1, w) - bulk_edge
weak_mz = 1 / numerical_inverse_mz(weak)
weak_mpar = 1 / inplane_inverse_mass(8, weak, Pc, Pv, True)
assert abs(full_shift - w) < 1e-12
assert abs(weak_shift - weak) < 1e-12
assert weak_mpar < 0.2 and weak_mz > 5 / inv_mz

print(f"intralayer coupling tau = {tau:.3f} hartree")
print(f"interlayer coupling w = {w:.3f} hartree")
print(f"layer spacing d = {d:.1f} bohr")
print(f"in-plane partner energy = {ex:.3f} hartree")
print(f"in-plane couplings Pc, Pv = {Pc:.2f}, {Pv:.2f} a.u.")
print(f"bulk conduction edge = {bulk_edge:.5f} hartree")
print(f"bulk gap between v and c = {2 * bulk_edge:.5f} hartree")
print(f"1/mz, same-band part = {same_band:.3f} per electron mass")
print(f"1/mz, c-v part = {cross_band:.3f} per electron mass")
print(f"1/mz, total = {inv_mz:.3f} per electron mass")
print(f"bulk mz = {1 / inv_mz:.4f} electron masses")
print(f"bulk in-plane mass = {1 / inv_mpar_bulk:.4f} electron masses")
print(f"width offset nu = {nu:.3f} layers")
print("Film edge: N, theta (rad), E_N (hartree), E_N-bulk (hartree)")
for r in rows:
    if r[0] in layers:
        print(f"{r[0]:3d} {r[1]:9.5f} {r[2]:10.6f} {r[3]:10.6f}")
print("Shift above bulk (hartree): N, parabolic law, c-v removed")
for r in rows:
    if r[0] in layers:
        print(f"{r[0]:3d} {r[4]:10.6f} {r[5]:10.6f}")
print("In-plane: N, c weight (no unit), mass (electron masses)")
for r in rows:
    if r[0] in layers:
        print(f"{r[0]:3d} {r[6]:9.5f} {r[7]:9.5f}")
naive = np.pi**2 * inv_mz / (2 * d**2)
print(f"N=1 shift, hard wall of width d = {naive:.5f} hartree")
alt = 1 / inplane_inverse_mass(2, w, Pc, Pc)
print(f"N=2 in-plane mass if Pv=Pc = {alt:.5f} electron masses")
print(f"monolayer-to-bulk edge shift = {full_shift:.5f} hartree")
print(f"the same shift = {full_shift * HARTREE_EV:.3f} eV")
bilayer_drop = rows[0][2] - rows[1][2]
print(f"edge drop from N=1 to N=2 = {bilayer_drop:.6f} hartree")
print(f"the same drop = {bilayer_drop * HARTREE_EV:.3f} eV")
ratio = rows[0][7] * inv_mpar_bulk
print(f"in-plane mass ratio, monolayer/bulk = {ratio:.3f}")
print(f"weak case: interlayer coupling = {weak:.4f} hartree")
print(f"weak case: total edge shift = {weak_shift:.5f} hartree")
print(f"weak case: bulk mz = {weak_mz:.4f} electron masses")
print(f"weak case: bulk in-plane mass = {weak_mpar:.4f} electron masses")
print(f"N={thick}: relative error of parabolic law = {shift / law - 1:.3e}")
print(f"N={thick}: predicted leading error = {predicted:.3e}")
print("done: every assertion held")
```

Running it gives:

```
intralayer coupling tau = 0.050 hartree
interlayer coupling w = 0.025 hartree
layer spacing d = 16.0 bohr
in-plane partner energy = -0.070 hartree
in-plane couplings Pc, Pv = 0.55, 0.00 a.u.
bulk conduction edge = 0.02500 hartree
bulk gap between v and c = 0.05000 hartree
1/mz, same-band part = 6.400 per electron mass
1/mz, c-v part = 6.400 per electron mass
1/mz, total = 12.800 per electron mass
bulk mz = 0.0781 electron masses
bulk in-plane mass = 0.1357 electron masses
width offset nu = 2.000 layers
Film edge: N, theta (rad), E_N (hartree), E_N-bulk (hartree)
  1   1.31812   0.050000   0.025000
  2   0.87579   0.039039   0.014039
  3   0.66756   0.034083   0.009083
  5   0.45988   0.029745   0.004745
 10   0.26320   0.026666   0.001666
Shift above bulk (hartree): N, parabolic law, c-v removed
  1   0.027416   0.025000
  2   0.015421   0.012500
  3   0.009870   0.007322
  5   0.005036   0.003349
 10   0.001713   0.001013
In-plane: N, c weight (no unit), mass (electron masses)
  1   1.00000   0.16552
  2   0.98507   0.15466
  3   0.98059   0.14926
  5   0.98174   0.14379
 10   0.98962   0.13901
N=1 shift, hard wall of width d = 0.24674 hartree
N=2 in-plane mass if Pv=Pc = 0.15271 electron masses
monolayer-to-bulk edge shift = 0.02500 hartree
the same shift = 0.680 eV
edge drop from N=1 to N=2 = 0.010961 hartree
the same drop = 0.298 eV
in-plane mass ratio, monolayer/bulk = 1.220
weak case: interlayer coupling = 0.0050 hartree
weak case: total edge shift = 0.00500 hartree
weak case: bulk mz = 0.7031 electron masses
weak case: bulk in-plane mass = 0.1597 electron masses
N=200: relative error of parabolic law = -1.387e-04
N=200: predicted leading error = -1.411e-04
done: every assertion held
```
